STRAIN-DRIVEN CHANGE OF ORDER IN THE CUBIC–TETRAGONAL TRANSITION

1. Statement

Let d be the amplitude of the oxygen displacement that turns the cubic phase (d = 0) into the tetragonal phase (d ≠ 0), and let e be a strain that couples to it. The free energy per unit volume, measured from the unstrained cubic phase, is

F(d, e) = A d²/2 + B d⁴/4 + C d⁶/6 + g e d² + K e²/2, with C > 0 and K > 0. (1)

(a) Free crystal. If the strain relaxes at zero stress, then

e = −g d²/K, (2)

and the displacement obeys an energy of the same form without strain, in which B is replaced by

B_eff = B − 2(g²/K). (3)

(b) Clamped crystal. If the strain is held at e = 0, the quartic coefficient is B itself.

(c) Order of the transition. Write b for the quartic coefficient that applies, so b = B_eff for the free crystal and b = B for the clamped one. As A is lowered:

– If b < 0, the transition is first order. It takes place at

A_t = 3b²/(16C), (4)

where d² jumps from 0 to

x_t = −3b/(4C) = 3|b|/(4C). (5)

– If b ≥ 0, the transition is continuous and takes place at A = 0.

(d) Change of order. For

0 < B < 2(g²/K) (6)

the free crystal has a first-order transition and the clamped crystal a continuous one. Clamping then lowers the transition value of A from 3B_eff²/(16C) to 0.

2. Premises and conventions

P1. The displacement and the strain are uniform. One tetragonal axis is selected, so that d is a single real number. The states d and −d have equal energy, which leaves even powers of d.

P2. The strain is represented by one dimensionless amplitude e, counted from the dimensions of the stress-free cubic cell and positive for extension. The expansion (1) is taken as the complete energy of the model.

P3. The stress conjugate to e is σ = ∂F/∂e, positive in tension. "Free" means σ = 0. "Fully clamped" means that e = 0 is imposed everywhere in the film, whatever stress this requires.

P4. The equilibrium state is the global minimum of F: over d and e for the free crystal, over d at fixed e for the clamped one.

P5. Temperature T enters through A = α(T − T₀) with α > 0. The coefficients B, C, g, K and the cubic reference dimensions do not depend on T. Lowering A therefore means cooling.

P6. A transition is called first order if the equilibrium value of d² jumps, and continuous if it does not.

3. Proof: elimination of the strain

The two terms of (1) that contain e are completed to a square:

g e d² + K e²/2 = (K/2)(e + g d²/K)² − (g²/K) d⁴/2. (7)

Expanding the square on the right gives K e²/2 + g e d² + (g²/K) d⁴/2, and the last term of (7) cancels the surplus.

Since K > 0, the square is smallest when it vanishes. For each d there is thus one minimising strain, e = −g d²/K, which is (2). The same value follows from zero stress, because σ = g d² + K e.

What remains of (7) is −(g²/K) d⁴/2. Added to B d⁴/4 it gives

B d⁴/4 − (g²/K) d⁴/2 = [B − 2(g²/K)] d⁴/4, (8)

which proves (3). The coefficients A and C are unchanged, since the relaxation contributes a term in d⁴ alone. Minimising first over e and then over d yields the global minimum over both variables, so nothing is lost by the elimination.

For the clamped crystal, e = 0 removes the last two terms of (1). The energy is then A d²/2 + B d⁴/4 + C d⁶/6, which proves (b).

At equal d the clamped energy exceeds the relaxed one by (g²/K) d⁴/2. This is the elastic energy gain that the clamp forbids.

4. Proof: order of the transition

Both cases are now covered by one function. With x = d² ≥ 0,

f(x) = A x/2 + b x²/4 + C x³/6, (9)

f′(x) = (A + b x + C x²)/2. (10)

Minimising over real d is the same as minimising f over x ≥ 0. The minimum exists because C > 0 makes f grow without bound at large x. The zeros of f′, where they are real, are

x₊ = [−b + √(b² − 4AC)]/(2C), x₋ = [−b − √(b² − 4AC)]/(2C). (11)

Case b ≥ 0

If A ≥ 0, then f′(x) > 0 for every x > 0. The minimum lies at x = 0, and the crystal is cubic.

If A < 0, then f′(0) < 0. The product of the two zeros is A/C < 0, so one is positive, namely x₊. The derivative changes there from negative to positive, and x₊ is the global minimum.

As A rises to 0 from below, √(b² − 4AC) tends to b and x₊ tends to 0. The displacement therefore starts from zero, and the transition is continuous at A = 0. For b > 0, multiplying numerator and denominator of x₊ by b + √(b² − 4AC) gives

x₊ = 2(−A)/[b + √(b² − 4AC)], (12)

whose leading term for small |A| is −A/b. For b = 0, equation (11) gives x₊ = √(−A/C) instead.

Case b < 0

Take the factor x out of f and complete the square in the rest:

f(x) = x { (C/6)(x + 3b/(4C))² + (1/2)[A − 3b²/(16C)] }. (13)

To check (13), expand the square. Its linear term is (C/6)[3b x/(2C)] = b x/4, as required. Its constant is (C/6)[9b²/(16C²)] = (1/2)[3b²/(16C)], which the second part of the bracket subtracts again.

With the abbreviations (4) and (5), equation (13) reads

f(x) = x [ (C/6)(x − x_t)² + (A − A_t)/2 ]. (14)

Three statements follow.

– For A > A_t the bracket is positive. Hence f(x) > 0 for every x > 0, and the cubic state with f = 0 is the global minimum.

– For A = A_t the function is nonnegative and vanishes at exactly two points, x = 0 and x = x_t. The two phases have equal energy.

– For A < A_t one has f(x_t) = x_t(A − A_t)/2 < 0. The cubic state is no longer the global minimum.

It remains to locate the minimum for A < A_t. It has x > 0 and must be a zero of f′ at which f′ passes from negative to positive. Since f′ is a parabola that opens upwards, this is its larger zero x₊.

At A = A_t the root in (11) is √(b² − 3b²/4) = |b|/2, so

x₊ = (|b| + |b|/2)/(2C) = 3|b|/(4C) = x_t. (15)

By continuity of x₊, the equilibrium value of d² approaches x_t > 0 as A rises to A_t from below, and it is 0 for A > A_t. The jump proves that the transition is first order, at the value (4) and with the height (5). This completes the proof of (c).

Comparison of the two conditions

Under (6), B > 0 makes the clamped transition continuous, while B_eff = B − 2(g²/K) < 0 makes the free transition first order. This proves (d).

The remaining cases follow from B_eff ≤ B. If B ≥ 2(g²/K), both transitions are continuous. If B < 0, both are first order. The sign of g has no influence on the order, since g enters (3) as a square; it determines whether the relaxed tetragonal phase extends or contracts along e.

5. Consequences

Metastability

Let b < 0. Near d = 0 the energy is A d²/2 to leading order, so the cubic phase is a local minimum for A > 0. The tetragonal minimum x₊ exists as long as the zeros (11) are real and distinct, that is, for A < b²/(4C). Both minima are therefore present for

0 < A < b²/(4C) = (4/3)A_t. (16)

At A = A_t they are separated by a maximum at x₋ = |b|/(4C) = x_t/3. Inserting this into (14) gives the barrier per unit volume for uniform switching:

f(x_t/3) = (x_t/3)(C/6)(2x_t/3)² = (2C/3)(x_t/3)³ = (2C/3)[|b|/(4C)]³. (17)

For b ≥ 0 section 4 found a single minimum in x at each A, so this interval of coexisting minima is absent.

Entropy

The entropy per unit volume is −dF/dT along the equilibrium state. Since F is stationary in d, and e is either stationary or fixed, the explicit temperature dependence of A alone contributes. The tetragonal phase has, relative to the cubic phase,

Δs = −(∂A/∂T) x/2 = −α x/2. (18)

At a first-order transition this equals −α x_t/2 and is not zero, so cooling through the transition releases the latent heat T_t α x_t/2 per unit volume, where T_t = T₀ + A_t/α. At the continuous transition x tends to 0, and the latent heat vanishes.

Clamping at a strain other than zero

If the imposed strain is e₀, the coupling term is g e₀ d² = 2(g e₀) d²/2, and K e₀²/2 is a constant. Thus A is replaced by A + 2(g e₀), while the quartic coefficient stays B. A fixed misfit strain shifts the transition; the order is decided by the sign of B at every e₀.

Elastic clamp of finite stiffness

Let the surroundings of the film store the energy k e²/2 per unit film volume, with k ≥ 0. Adding it to (1) replaces K by K + k, and the elimination of section 3 gives

B(k) = B − 2[g²/(K + k)]. (19)

The free crystal is k = 0, and the fully clamped one is the limit k → ∞. Under (6), B(k) rises from a negative to a positive value and passes zero at

k* = 2(g²/B) − K. (20)

The transition is first order for k < k* and continuous for k ≥ k*.

Stress in the clamped film

At e = 0 the stress is

σ = g d². (21)

It appears together with the displacement. For g < 0 the free tetragonal phase would extend, and the clamp holds it in compression.

6. Numerical illustration: fully clamped ZrO₂ at e = 0

The film is a model of ZrO₂ whose coefficients are all assumed:

B = 6 GPa/Å⁴
C = 50 GPa/Å⁶
g = −30 GPa/Å²
K = 200 GPa
α = 0.001 GPa/(Å² K)

Temperatures are counted from T₀, so no value of T₀ is needed.

Quartic coefficients. The relaxation term is 2(g²/K) = 9 GPa/Å⁴. It exceeds B, so condition (6) holds. The free crystal has B_eff = −3 GPa/Å⁴, whereas the clamped film keeps the positive value B.

Free crystal, for comparison. Equation (4) gives A_t = 0.0338 GPa/Å². The first-order transition lies A_t/α = 33.8 K above T₀. There d jumps from 0 to √x_t = 0.212 Å, and the entropy falls by α x_t/2 = 22500 J/(m³ K) on cooling. By (16), both phases are local minima from T₀ up to 45 K above it.

Clamped film. Since B > 0, the transition is continuous and lies at T₀ itself, which is 33.8 K below the free transition. Between these two temperatures the clamped film is cubic while the free crystal is tetragonal.

Below T₀, set A = −α(T₀ − T) in (11), with b = B for the clamped film and b = B_eff for the free crystal. The stress follows from (21).

T₀ − T (K) | d clamped (Å) | σ clamped (GPa) | d free (Å)
1 | 0.0129 | −0.00499 | 0.246
10 | 0.0405 | −0.0493 | 0.251
50 | 0.0884 | −0.235 | 0.271

The clamped displacement grows from zero at T₀, while the free displacement has already jumped at the higher temperature. The negative stress is the compression by which the clamp suppresses the extension (2). At the last temperature in the table that extension would be e = 1.10 % in the free crystal.

For a clamp of finite stiffness, (20) gives k* = 100 GPa. In this model, surroundings at least this stiff make the transition continuous, and the fully clamped film at e = 0 is their limit k → ∞.